# The diamagnetic inequality for one electron and two-electron singlets

## 1. What dimensions and symmetry fix

Let a bound electron system have size $L$ and be placed in a uniform magnetic field $B$. With electron charge $-e$ and mass $m$, the natural energy is $\hbar^2/(mL^2)$ and the field enters through the dimensionless number $eBL^2/\hbar$. The change of the lowest energy therefore has the form

$$E(B)-E(0)=\frac{\hbar^2}{mL^2}\,F\!\left(\frac{eBL^2}{\hbar}\right),$$

where $F$ may also depend on dimensionless ratios of the potential parameters.

Complex conjugation of the orbital Hamiltonian reverses the sign of the vector potential and leaves the eigenvalues unchanged, so $F$ is even. If the ground state is nondegenerate and separated from the other levels, $F$ starts quadratically:

$$E(B)=E(0)-\tfrac12\xi B^2+O(B^4),\qquad \xi=-\frac{d^2E}{dB^2}\bigg|_{0}\propto\frac{e^2L^2}{m}.$$

The magnetisability $\xi$ has the unit J T$^{-2}$. Neither argument gives its sign, which is the subject of the inequality.

## 2. The statement

For $N=1$ or $2$ electrons with fixed nuclei, take

$$H(\mathbf A)=\sum_{i=1}^{N}\frac{[\mathbf p_i+e\mathbf A(\mathbf r_i)]^2}{2m}+V .$$

The potential $V$ is real, independent of the field and symmetric in the electrons. It contains attraction, repulsion and any confinement. The static field need not be uniform.

A two-electron singlet has an antisymmetric spin function, so its spatial function is symmetric. Let $E(\mathbf A)$ be the lowest energy for one electron, or for two electrons with a symmetric spatial function. Then

$$\boxed{E(\mathbf A)\ge E(0)}$$

The word "orbital" matters: $H(\mathbf A)$ omits the spin Zeeman energy. In a uniform field that energy is zero for a singlet, but not for one electron.

Define, on the $3N$-dimensional configuration space,

$$D_j=\partial_j+\frac{ie}{\hbar}A_j ,\qquad p_j+eA_j=-i\hbar D_j .$$

For states that vanish at the boundary, one integration by parts gives

$$\langle\psi|H(\mathbf A)|\psi\rangle=\frac{\hbar^2}{2m}\int\sum_j|D_j\psi|^2+\int V|\psi|^2 .$$

Trial states are those for which both integrals converge absolutely.

## 3. Proof by taking the modulus

The modulus of $\psi$ may have a kink at a node, so use the smooth function

$$u=\sqrt{|\psi|^2+\varepsilon^2}-\varepsilon,\qquad 0\le u\le|\psi| .$$

Since $A_j$ is real, $\psi^*(ieA_j/\hbar)\psi$ is imaginary. Hence $\partial_j|\psi|^2=2\,\mathrm{Re}(\psi^*\partial_j\psi)=2\,\mathrm{Re}(\psi^*D_j\psi)$, and

$$|\partial_ju|=\frac{|\mathrm{Re}(\psi^*D_j\psi)|}{\sqrt{|\psi|^2+\varepsilon^2}}\le\frac{|\psi|\,|D_j\psi|}{\sqrt{|\psi|^2+\varepsilon^2}}\le|D_j\psi| .$$

If $\psi$ is symmetric, so is $u$. It is then an allowed trial function at zero field, and the variational principle gives

$$E(0)\int u^2\le\frac{\hbar^2}{2m}\int\sum_j(\partial_ju)^2+\int Vu^2\le\frac{\hbar^2}{2m}\int\sum_j|D_j\psi|^2+\int Vu^2 .$$

Now let $\varepsilon\to0$. Because $u^2\le|\psi|^2$, dominated convergence replaces $u^2$ by $|\psi|^2$ in the remaining integrals. For normalised $\psi$ this yields $E(0)\le\langle\psi|H(\mathbf A)|\psi\rangle$. Minimising over $\psi$ proves the statement.

The energy discarded by the modulus has a direct meaning. Away from nodes, splitting $\psi^*D_j\psi$ into real and imaginary parts gives

$$|D_j\psi|^2-(\partial_j|\psi|)^2=\frac{[\mathrm{Im}(\psi^*D_j\psi)]^2}{|\psi|^2}.$$

With the probability current $J_j=(\hbar/m)\,\mathrm{Im}(\psi^*D_j\psi)$, multiplication by $\hbar^2/2m$ turns the right side into $mJ_j^2/(2|\psi|^2)$, the kinetic energy density of flow. Taking the modulus stops the flow and keeps the density.

## 4. Why the zero-field ground state is nodeless

Minimise the zero-field energy over all spatial functions, without imposing exchange symmetry, and suppose the minimum $E_0$ is attained by a real function $\phi$. By section 3 with $\mathbf A=0$, $u=|\phi|$ is also a minimiser, so

$$\nabla^2u=\frac{2m}{\hbar^2}(V-E_0)u .$$

In a neighbourhood where $2m(V-E_0)/\hbar^2\le C$ with $C>0$, add one coordinate $t$ and set $w=u\cos(\sqrt C\,t)$, with $|t|<\pi/(2\sqrt C)$. Then

$$(\nabla^2+\partial_t^2)w=(\nabla^2u-Cu)\cos(\sqrt C\,t)\le0 .$$

The value of such a function at the centre of a ball is at least its average over the ball. If $u$ vanished at a point, the average of the nonnegative $w$ around it would vanish, and so would $u$ nearby. The zero set would be both open and closed. In a connected region $u$ would vanish everywhere, which a normalised state cannot do.

Coulomb attraction makes $V$ very negative and does no harm here. Coulomb repulsion is unbounded above at $\mathbf r_1=\mathbf r_2$, so that set is removed. It is fixed by three conditions and does not disconnect the six-dimensional space.

Thus $\phi$ has one sign and can be chosen as $\phi_0>0$, apart possibly from the removed set. Two such functions cannot be orthogonal, so the ground state is nondegenerate. Exchange can multiply it by $\pm1$, and positivity selects $+1$. The unrestricted minimum is therefore the singlet energy, $E_0=E(0)$.

## 5. The exact gap and the case of equality

Write any trial state as $\psi=\phi_0f$. The product rule gives $D_j\psi=\phi_0D_jf+f\partial_j\phi_0$. Since $2\,\mathrm{Re}(f^*D_jf)=\partial_j|f|^2$,

$$|D_j\psi|^2=\phi_0^2|D_jf|^2+|f|^2(\partial_j\phi_0)^2+\phi_0(\partial_j\phi_0)\,\partial_j|f|^2 .$$

Integrate the last term by parts:

$$\int\phi_0(\partial_j\phi_0)\partial_j|f|^2=-\int|f|^2\left[(\partial_j\phi_0)^2+\phi_0\partial_j^2\phi_0\right].$$

The squared derivatives of $\phi_0$ cancel. The Schrödinger equation then replaces $-(\hbar^2/2m)\nabla^2\phi_0$ by $(E_0-V)\phi_0$, and the potential cancels too:

$$\langle\psi|H(\mathbf A)|\psi\rangle-E_0\langle\psi|\psi\rangle=\frac{\hbar^2}{2m}\int\phi_0^2\sum_j|D_jf|^2\ge0 .$$

For the integration by parts, $\psi$ may first be taken to vanish near $\mathbf r_1=\mathbf r_2$. A cut-off of radius $\delta$ has squared gradient of order $\delta^{-2}$ in a volume of order $\delta^3$, so its energy cost vanishes with $\delta$.

As a test, a complex trial state with a node was placed in a planar trap with a nonuniform field. The operator and the squared form both gave a gap of 1.62386 in units $\hbar=m=e=1$.

No exchange symmetry of $\psi$ was used. Triplet orbital energies in any field therefore also lie above the zero-field singlet energy, or at least not below it.

If a minimiser exists in the field and $E(\mathbf A)=E(0)$, then $D_jf=0$. So $|f|$ is constant, $f=|f|e^{i\theta}$, and $\nabla_i\theta=-e\mathbf A(\mathbf r_i)/\hbar$. The vector potential is a pure gradient and the field vanishes wherever the electrons can go. Around a hole, single-valuedness of $f$ requires the enclosed flux to be a whole multiple of $h/e$.

One electron on a ring of radius $R$ shows this. With potential $\cos\theta$, in units of $\hbar^2/(2mR^2)$, the energy rises by 0.031 at half a flux quantum and returns to its zero-flux value, within rounding, at one quantum. The inequality compares a field with zero field. It does not say that the energy grows steadily with the field.

## 6. Consequence for the magnetisability

Let $\mathbf A=B\mathbf a$ with $\mathbf a=\frac12\mathbf n\times\mathbf r$ and $\mathbf n$ the field direction. For one electron, take $\psi=\phi_0e^{-ieB\chi/\hbar}$ with real $\chi$. Then $\mathbf Df=(ieB/\hbar)(\mathbf a-\nabla\chi)f$, and the gap formula gives an upper bound at any field strength:

$$E(B)-E_0\le\frac{e^2B^2}{2m}\int\phi_0^2|\mathbf a-\nabla\chi|^2 .$$

To first order the true state has $f=1-ieB(\chi+i\eta)/\hbar$, with $\chi,\eta$ real. Its gap is the same expression plus $(e^2B^2/2m)\int\phi_0^2|\nabla\eta|^2$, up to higher orders, so it cannot lie below the minimum over $\chi$. Hence

$$\xi=-\frac{e^2}{m}\min_\chi\int\phi_0^2|\mathbf a-\nabla\chi|^2 .$$

For two electrons, $|\mathbf a-\nabla\chi|^2$ becomes $\sum_i|\mathbf a(\mathbf r_i)-\nabla_i\chi|^2$ with $\chi(\mathbf r_1,\mathbf r_2)$.

Setting $\chi=0$ gives the diamagnetic term $-(e^2/4m)\langle r_\perp^2\rangle$, where $r_\perp^2$ is the squared distance from the field axis, summed over electrons. Relaxing $\chi$ adds the paramagnetic term, which is positive or zero. It can reduce the diamagnetic term but cannot exceed it.

## 7. A trap that can be solved

Let one electron move in a plane with $V=\frac12m(\omega_x^2x^2+\omega_y^2y^2)$ and a perpendicular field. Put $\omega_c=eB/m$. The equations of motion are $\ddot x=-\omega_x^2x-\omega_c\dot y$ and $\ddot y=-\omega_y^2y+\omega_c\dot x$. Oscillation at frequency $\Omega$ requires

$$(\omega_x^2-\Omega^2)(\omega_y^2-\Omega^2)=\omega_c^2\Omega^2 .$$

The two roots satisfy $\Omega_1^2+\Omega_2^2=\omega_x^2+\omega_y^2+\omega_c^2$ and $\Omega_1\Omega_2=\omega_x\omega_y$. Therefore

$$(\Omega_1\pm\Omega_2)^2=(\omega_x\pm\omega_y)^2+\omega_c^2 .$$

The Hamiltonian is a positive quadratic form, hence a sum of two normal-mode oscillators, and

$$E(B)=\frac{\hbar}{2}\sqrt{(\omega_x+\omega_y)^2+\omega_c^2}\ge E(0).$$

For $\omega_c\gg\omega_x+\omega_y$ this tends to $\hbar\omega_c/2$, so the quadratic rise turns into a linear one. Expansion at small $B$ gives

$$\xi=-\frac{e^2\hbar}{2m^2(\omega_x+\omega_y)} .$$

The minimum principle gives the same value. Let $X=\langle x^2\rangle=\hbar/(2m\omega_x)$, $Y=\langle y^2\rangle=\hbar/(2m\omega_y)$ and $\chi=cxy$. The integral is $(\frac12+c)^2Y+(\frac12-c)^2X$. It is smallest at $c=\frac12(X-Y)/(X+Y)$, where it equals $XY/(X+Y)=\hbar/[2m(\omega_x+\omega_y)]$. At this $c$ one has $\nabla\cdot[\phi_0^2(\mathbf a-\nabla\chi)]=0$, the stationarity condition for every variation of $\chi$. Since the integral is convex in $\chi$, this is the global minimum.

Take $\hbar\omega_x=1.0$ meV, $\hbar\omega_y=1.2$ meV and $B=5.0$ T, for which $\hbar\omega_c=0.579$ meV:

$$E(B)=\tfrac12\sqrt{2.2^2+0.579^2}\ \text{meV}=1.137\ \text{meV},\qquad E(0)=1.100\ \text{meV}.$$

The orbital energy rises by 0.037 meV. The magnetisability is $-4.88\times10^{-25}$ J T$^{-2}$, made of $-4.92\times10^{-25}$ and $+0.04\times10^{-25}$ J T$^{-2}$. The paramagnetic part is small because its ratio to the diamagnetic magnitude is $1-4XY/(X+Y)^2=[(\omega_x-\omega_y)/(\omega_x+\omega_y)]^2$, here $(0.2/2.2)^2\approx0.8\%$. It vanishes in a round trap.

## 8. Where the inequality stops

**Spin.** The lower Zeeman level of the same electron lies at $-0.290$ meV. The total energy therefore changes by $0.037-0.290\approx-0.252$ meV (from unrounded values): it falls although the orbital part rises. This sign depends on the free-electron mass and $g\approx2$. With the values of a GaAs quantum dot, $m^*=0.067\,m$ and $|g|=0.44$, the same trap and field give an orbital rise of 3.36 meV against a Zeeman shift of $-0.06$ meV, and the total rises.

**Triplets.** For an antisymmetric $\psi$ the modulus is symmetric, hence not an allowed triplet trial function. Put two non-interacting electrons into the two lowest trap orbitals. The second orbital lies $\hbar\min(\Omega_1,\Omega_2)$ above the first, so

$$E_T=\hbar\left[\tfrac32(\Omega_1+\Omega_2)-\tfrac12|\Omega_1-\Omega_2|\right].$$

For $\omega_x\ne\omega_y$ its quadratic term is $\frac{\hbar\omega_c^2}{4}\left[\frac{3}{\omega_x+\omega_y}-\frac{1}{|\omega_x-\omega_y|}\right]$, which is negative when $|\omega_x-\omega_y|<(\omega_x+\omega_y)/3$. In the example $E_T$ falls from 3.200 to 3.106 meV. It stays above the zero-field singlet energy, $2\times1.100=2.200$ meV, as section 5 requires.

**Three electrons.** Two spin states cannot form an antisymmetric spin function of three electrons, so a totally symmetric spatial function is excluded. The inequality can then fail. Add to the triplet pair above a third non-interacting electron in the lowest orbital, with opposite spin. Switching on the field of 5.0 T then changes the total orbital energy of the three electrons by $-0.094+0.037\approx-0.056$ meV (from unrounded values).

## 9. Hydrogen and the rotational g factor

Let the field be along $x$, perpendicular to the axis of H$_2$, with the origin at the midpoint. Since $\mathbf a\cdot\mathbf p=\frac12(\mathbf n\times\mathbf r)\cdot\mathbf p=\frac12L_x$ for each electron,

$$H=H_0+\frac{eB}{2m}L_x+\frac{e^2B^2}{8m}r_\perp^2 ,$$

where $L_x$ is now the sum over electrons. Second-order perturbation theory gives

$$\xi=-\frac{e^2}{4m}\langle r_\perp^2\rangle+\frac{e^2}{4m^2}S,\qquad S=2\sum_{n\ne0}\frac{|\langle n|L_x|0\rangle|^2}{E_n-E_0}.$$

The same $S$ governs slow rotation of the nuclei at angular velocity $\omega$. In the rotating frame the perturbation is $-\omega L_x$, and the first-order state gives $\langle L_x\rangle=S\omega$. The inequality $\xi\le0$ thus reads $S\le m\langle r_\perp^2\rangle$: the electrons respond with no more than their rigid-body moment of inertia.

Define $g$ by $\mu=g\mu_N J/\hbar$, with $\mu_N=e\hbar/(2m_p)$ and $J=I\omega$, where $I$ is the nuclear moment of inertia. The small electronic part of $J$ is neglected. The electronic moment is $-(e/2m)S\omega$, so

$$g_{\rm el}=-\frac{m_p}{m}\frac{S}{I},\qquad |g_{\rm el}|\le\frac{m_p\langle r_\perp^2\rangle}{I}.$$

The two protons contribute $g_{\rm nuc}=m_p\sum r^2/I=1$.

At bond length $R=1.40$ bohr, full configuration interaction in the aug-cc-pVTZ basis gives $\langle r_\perp^2\rangle=3.584$ bohr$^2$ and $S=0.1054\,m$ bohr$^2$. With $I=m_pR^2/2=0.98\,m_p$ bohr$^2$,

$$g_{\rm el}=-\frac{0.1054}{0.98}=-0.108,\qquad g=1-0.108=0.892 .$$

The bound on $|g_{\rm el}|$ is 3.66, far from saturated. $S$ would vanish for a spherical state, for which $L_x|0\rangle=0$. Here it is 3% of the rigid-body value. The perpendicular magnetisability is

$$\xi_\perp=(-7.07+0.21)\times10^{-29}=-6.86\times10^{-29}\ \text{J T}^{-2}.$$

In a field of $4.70\times10^4$ T the singlet energy rises by 0.0170 hartree for a perpendicular field, 0.0150 hartree for a parallel one and 0.0160 hartree at 45 degrees. At this field the singlet, near $-1.16$ hartree, is no longer the lowest state once spin is counted: two separated atoms with both spins in the lower Zeeman level lie at $-1.181$ hartree.

These values are not converged in the basis to the digits shown. In aug-cc-pVQZ, $\langle r_\perp^2\rangle=3.575$ bohr$^2$, $S=0.1062\,m$ bohr$^2$, the bound on $|g_{\rm el}|$ is 3.65, $\xi_\perp=-6.84\times10^{-29}$ J T$^{-2}$, and the strong-field rises drop by less than 0.0001 hartree. The $s,p,d$ part of aug-cc-pV5Z gives $S=0.1068\,m$ bohr$^2$ and $g=0.891$. A finite basis also brings a dependence on gauge origin: in aug-cc-pVTZ, an origin on a nucleus gives $\xi_\perp=-6.88\times10^{-29}$ J T$^{-2}$. Vibration and relativity are left out. They check the inequality for this molecule; the proof is that of section 3. The remaining digits are in the numerical output.

## Computed values

```
Trial state, gap from operator = 1.62386256 (hbar=m=e=1)
Trial state, gap from square   = 1.62386256 (hbar=m=e=1)
Ring potential: cos(theta), in units hbar^2/(2 m R^2)
Ring rise at 0.5 flux quantum = 0.030820 hbar^2/(2 m R^2)
Ring rise at 1 flux quantum   = 7.5e-14 hbar^2/(2 m R^2)
Trap quanta hbar*omega_x, hbar*omega_y = 1.0, 1.2 meV
Trap field = 5.0 T
Cyclotron quantum = 0.578838 meV
Trap one-electron energy, no field = 1.100000 meV
Trap one-electron energy, in field = 1.137437 meV
Trap one-electron orbital rise     = 0.037437 meV
Lower spin Zeeman energy           = -0.289755 meV
One-electron total change          = -0.252318 meV
Trap triplet energy, no field      = 3.200000 meV
Trap triplet energy, in field      = 3.106104 meV
Trap triplet orbital change        = -0.093896 meV
Trap xi, diamagnetic part = -4.920805e-25 J/T^2
Trap xi, paramagnetic part = 4.066781e-27 J/T^2
Trap xi, minimum principle = -4.880137e-25 J/T^2
Trap xi, from energies    = -4.880136e-25 J/T^2
Optimal chi/(xy) = 0.045455
H2 bond length = 1.40 bohr; basis functions = 46
H2 singlet energy, no field = -1.17263257 hartree
H2 smallest/largest sampled wavefunction = 5.330e-03
H2 strong field = 47010.4 T
H2 singlet rise, field perpendicular = 0.01704072 hartree
H2 singlet rise, field parallel = 0.01499833 hartree
H2 singlet rise, field at 45 degrees = 0.01601436 hartree
H2 triplet orbital energy, perpendicular = -0.79878658 hartree
H2 <r_perp^2>, both electrons = 3.584038 bohr^2
H2 S from sum over states = 0.105353 m_e bohr^2
H2 S from slow rotation   = 0.105354 m_e bohr^2
H2 xi_perp, diamagnetic part  = -7.070444e-29 J/T^2
H2 xi_perp, paramagnetic part = 2.078369e-30 J/T^2
H2 xi_perp, total             = -6.862608e-29 J/T^2
H2 xi_perp, from energies     = -6.862607e-29 J/T^2
H2 moment of inertia = 4.590142e-48 kg m^2
H2 rotational g, nuclear part    = 1.000000
H2 rotational g, electronic part = -0.107503
H2 rotational g, total           = 0.892497
H2 bound on |electronic part|    = 3.657182
```
